# Weisz spin-orbit matrix elements from core p orbitals in zincblende: a numerical check

```python
"""Weisz-type spin-orbit matrix element in a zincblende crystal.

Result under test (core-core part, outermost core p shell of each atom):
  H(K,K') = (K x K').sigma [ -i lamS cos(q.tau) - lamA sin(q.tau) ],  q = K-K'
  lamS, lamA = half sum, half difference of lam_cation and lam_anion
  lam = mu B(K) B(K'),  mu = 2 pi zeta D^2 / (3 Omega_atom)
  D = int R r^3 dr,  B(K) = 3 int R j1(Kr) r^2 dr / (K D)
  zeta = (hbar^2/2m^2c^2) int R^2 (1/r)(dV/dr) r^2 dr
Cation at +tau, anion at -tau, tau = a(1,1,1)/8.  Units: nm and eV.
"""
from math import factorial, pi
import numpy as np
from numpy.polynomial.legendre import Legendre, leggauss
from scipy import constants as sc
from scipy.linalg import eigh
from scipy.special import lpmv, spherical_jn

T0 = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18          # hbar^2/2m, eV nm^2
COUL = sc.e / (4 * pi * sc.epsilon_0) * 1e9           # e^2/4 pi eps0, eV nm
MC2 = sc.m_e * sc.c**2 / sc.e                         # eV
SO = T0 / MC2                                         # hbar^2/2m^2c^2, nm^2
SIGMA = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]],
                 dtype=complex)

# ---- model parameters (round values) ----
A_LAT = 0.59
OMEGA = A_LAT**3 / 4                                  # primitive cell
GUNIT = 2 * pi / A_LAT
TAU = A_LAT / 8 * np.ones(3)
FORM_S = {3: -3.1, 8: 0.1, 11: 0.8}                   # eV, half sum
FORM_A = {3: 1.0, 4: 0.7, 11: 0.1}                    # eV, half (cation-anion)
# nuclear charge, screening strength, screening length, number of p and d cores
ATOMS = [("cation", 49, 5.0, 0.050, 3, 2), ("anion", 15, 2.7, 0.045, 1, 0)]

# logarithmic radial grid; w is the weight for r^2 dr
x_log = np.linspace(np.log(1e-6), np.log(4.0), 1600)
r = np.exp(x_log)
w = r**3 * (x_log[1] - x_log[0])


def central_field(Z, H, d):
    """Screened Coulomb potential and the radial spin-orbit strength."""
    ex = np.exp(r / d)
    g = 1 / (H * (ex - 1) + 1)
    dg = -g**2 * H * ex / d
    zeff = 1 + (Z - 1) * g
    slope = COUL * (zeff / r**2 - (Z - 1) * dg / r)
    return -COUL * zeff / r, SO * slope / r


def radial_states(Z, H, d, l, n_basis=15):
    """Variational radial states in even-tempered exponential functions.
    The energies hardly control the weak far tails, so D, mu and B taken
    separately are less accurate than the products lam."""
    V, _ = central_field(Z, H, d)
    alpha = np.geomspace(7.0, 2000.0, n_basis)
    chi = r**l * np.exp(-np.outer(alpha, r))
    chi /= np.sqrt((chi**2 * w).sum(1))[:, None]
    dchi = (l / r - alpha[:, None]) * chi
    S = (chi * w) @ chi.T
    ham = T0 * ((dchi * w) @ dchi.T + l * (l + 1) * (chi * w / r**2) @ chi.T)
    ham += (chi * w * V) @ chi.T
    E, C = eigh(ham, S)
    R = C.T @ chi
    R *= np.sign((R * w * r**l).sum(1))[:, None]
    return E, R


zeta_r, cores, p_states, d_levels = [], [], [], []
for name, Z, H, d, n_p, n_d in ATOMS:
    zeta_r.append(central_field(Z, H, d)[1])
    Ep, Rp = radial_states(Z, H, d, 1)
    Ed, Rd = radial_states(Z, H, d, 2)
    p_states.append((Ep, Rp))
    d_levels.append(Ed[:n_d])
    cores.append({1: Rp[:n_p], 2: Rd[:n_d]})


def unit_vectors(K):
    k = np.linalg.norm(K, axis=1)
    return k, K / np.maximum(k, 1e-12)[:, None]


def near_nucleus_wave(s, l, k, mode):
    """Radial l-wave on which the spin-orbit operator acts.
    weisz: outermost core part; flat: same with B=1 (l=1 only);
    cores: all core parts; full: plane wave minus all core parts."""
    j = spherical_jn(l, np.outer(k, r))
    R = cores[s][l]
    if mode in ("weisz", "flat"):
        R = R[-1:]
    overlap = (j * w) @ R.T
    if mode == "flat":
        overlap = np.outer(k, (R * w * r).sum(1)) / 3
    return (j if mode == "full" else 0) - overlap @ R


def spin_orbit(K, l, mode, f_sym=1.0, f_anti=1.0):
    k, unit = unit_vectors(K)
    kern = []
    for s in range(2):
        u = near_nucleus_wave(s, l, k, mode)
        kern.append((u * w * zeta_r[s]) @ u.T)
    sym, anti = (kern[0] + kern[1]) / 2, (kern[0] - kern[1]) / 2
    phase = (K[:, None] - K[None]) @ TAU
    rad = -1j * f_sym * sym * np.cos(phase) - f_anti * anti * np.sin(phase)
    rad = rad * 4 * pi * (2 * l + 1) / OMEGA
    rad = rad * Legendre.basis(l).deriv()(unit @ unit.T)
    cross = np.cross(unit[:, None], unit[None])
    return sum(np.kron(rad * cross[..., c], SIGMA[c]) for c in range(3))


def core_projector(K, l):
    k, unit = unit_vectors(K)
    j = spherical_jn(l, np.outer(k, r))
    phase = (K[:, None] - K[None]) @ TAU
    P = 0
    for s, sign in ((0, 1), (1, -1)):
        I = (j * w) @ cores[s][l].T
        P = P + (I @ I.T) * np.exp(-1j * sign * phase)
    return P * 4 * pi * (2 * l + 1) / OMEGA * Legendre.basis(l)(unit @ unit.T)


# ---- test: radial solver against hydrogenic energies and <1/r^3> ----
a0 = sc.physical_constants["Bohr radius"][0] * 1e9
E_h, R_h = radial_states(30, 0.0, 0.05, 1)
z_h = central_field(30, 0.0, 0.05)[1]
for i, n in ((0, 2), (1, 3)):
    E_ref = -COUL / (2 * a0) * 30**2 / n**2
    zeta_ref = SO * COUL * 30 * 30**3 / (3 * n**3 * a0**3)
    assert abs(E_h[i] / E_ref - 1) < 1e-3             # finite basis
    assert abs((R_h[i]**2 * w * z_h).sum() / zeta_ref - 1) < 5e-3

# ---- test: sum of partial waves against Fourier form of grad V x p ----
K1, K2 = np.array([12.0, 5.0, 9.0]), np.array([-4.0, 14.0, 7.0])
k1, k2 = np.linalg.norm(K1), np.linalg.norm(K2)
kappa = 20.0                                          # V = -exp(-kappa r)/r
z_yuk = SO * np.exp(-kappa * r) * (kappa / r + 1 / r**2) / r
partial = 0.0
for l in range(1, 31):
    J = (w * z_yuk * spherical_jn(l, k1 * r) * spherical_jn(l, k2 * r)).sum()
    slope_l = Legendre.basis(l).deriv()(K1 @ K2 / (k1 * k2))
    partial -= 2 * pi * (2 * l + 1) * J * slope_l / (k1 * k2)
fourier = SO / 2 * (-4 * pi / (np.sum((K1 - K2)**2) + kappa**2))
yukawa_error = abs(partial / fourier - 1)
assert yukawa_error < 1e-5


# ---- test: matrix elements by 3D quadrature over displaced orbitals ----
def ladder_matrices(l):
    m = np.arange(-l, l + 1)
    up = np.diag(np.sqrt(l * (l + 1) - m[:-1] * (m[:-1] + 1)), -1).astype(complex)
    return [(up + up.T) / 2, (up - up.T) / 2j, np.diag(m).astype(complex)]


def spherical_harmonic(l, m, cos_theta, phi):
    q = abs(m)
    norm = np.sqrt((2*l + 1) / (4*pi) * factorial(l - q) / factorial(l + q))
    Y = norm * lpmv(q, l, cos_theta) * np.exp(1j * q * phi)
    return (-1)**q * Y.conj() if m < 0 else Y


def overlaps_by_quadrature(K, n_angle, stride):
    """<core orbital | plane wave K> for every core orbital of both atoms.
    The mesh must resolve exp(iK.r) out to the far tails of the orbitals."""
    ct, wt = leggauss(n_angle)
    azimuth = 2 * pi * np.arange(n_angle) / n_angle
    CT, PH = np.meshgrid(ct, azimuth, indexing="ij")
    CT, PH = CT.ravel(), PH.ravel()
    WT = np.repeat(wt, n_angle) * 2 * pi / n_angle
    ST = np.sqrt(1 - CT**2)
    direction = np.stack([ST * np.cos(PH), ST * np.sin(PH), CT], axis=1)
    wave = np.exp(1j * np.outer(r[::stride], direction @ K))
    result = {}
    for s, sign in ((0, 1), (1, -1)):
        site_phase = np.exp(1j * sign * (K @ TAU)) / np.sqrt(OMEGA)
        for l in (1, 2):
            for i, R in enumerate(cores[s][l]):
                f = ((stride * w[::stride] * R[::stride]) @ wave) * WT
                result[s, l, i] = site_phase * np.array(
                    [(spherical_harmonic(l, m, CT, PH).conj() * f).sum()
                     for m in range(-l, l + 1)])
    return result


def elements_by_definition(l, over_a, over_b):
    """Outermost-core spin-orbit block and all-core projector element."""
    L = ladder_matrices(l)
    block, proj = np.zeros((2, 2), complex), 0
    for s in range(2):
        for i, R in enumerate(cores[s][l]):
            va, vb = over_a[s, l, i], over_b[s, l, i]
            proj += va.conj() @ vb
            if i == len(cores[s][l]) - 1:
                zeta = (R**2 * w * zeta_r[s]).sum()
                block += zeta / 2 * sum((va.conj() @ L[c] @ vb) * SIGMA[c]
                                        for c in range(3))
    return block, proj


def shell_data(s):
    R = cores[s][1][-1]
    return R, (R**2 * w * zeta_r[s]).sum(), (R * w * r).sum()


def B_factor(s, k):
    R, _, D = shell_data(s)
    return 3 * (R * w * spherical_jn(1, k * r)).sum() / (k * D)


def mu_value(s):
    _, zeta, D = shell_data(s)
    return 2 * pi * zeta * D**2 / (3 * OMEGA / 2)


def lambda_pair(Ka, Kb):
    ka, kb = np.linalg.norm(Ka), np.linalg.norm(Kb)
    lam = [mu_value(s) * B_factor(s, ka) * B_factor(s, kb) for s in range(2)]
    return (lam[0] + lam[1]) / 2, (lam[0] - lam[1]) / 2


k_off = np.array([0.3, 0.1, 0.2])
KA = GUNIT * (k_off + [1, 1, 1])
KB = GUNIT * (k_off + [2, 0, 0])
pair = np.array([KA, KB])
lS, lA = lambda_pair(KA, KB)
ph = (KA - KB) @ TAU
vec = np.cross(KA, KB) * (-1j * lS * np.cos(ph) - lA * np.sin(ph))
formula_blocks = {l: [spin_orbit(pair, l, "weisz")[0:2, 2:4]] for l in (1, 2)}
formula_blocks[1].append(np.einsum("c,cij->ij", vec, SIGMA))

mesh_error = {}
for label, n_angle, stride in (("coarse", 36, 5), ("fine", 96, 2)):
    over_a = overlaps_by_quadrature(KA, n_angle, stride)
    over_b = overlaps_by_quadrature(KB, n_angle, stride)
    for l in (1, 2):
        block, proj = elements_by_definition(l, over_a, over_b)
        mesh_error[label, l] = max(np.abs(f - block).max() / np.abs(block).max()
                                   for f in formula_blocks[l])
        if label == "fine":
            assert mesh_error[label, l] < 1e-5, mesh_error
            proj_formula = core_projector(pair, l)[0, 1]
            assert abs(proj_formula - proj) < 1e-5 * abs(proj) + 1e-9


# ---- crystal bands ----
def bands(k, cut=27, terms=((1, "weisz"),), v_anti=1.0, f_sym=1.0, f_anti=1.0):
    n = np.arange(-7, 8)
    G = np.array(np.meshgrid(n, n, n, indexing="ij")).reshape(3, -1).T
    parity = G % 2
    same = (parity[:, 0] == parity[:, 1]) & (parity[:, 1] == parity[:, 2])
    G = G[same & ((G**2).sum(1) <= cut)]
    K = GUNIT * (G + np.asarray(k, float))
    q = G[:, None] - G[None]
    q2, phase = (q**2).sum(-1), q.sum(-1) * pi / 4
    V = np.zeros(q2.shape, complex)
    for shell, value in FORM_S.items():
        V += (q2 == shell) * value * np.cos(phase)
    for shell, value in FORM_A.items():
        V -= 1j * v_anti * (q2 == shell) * value * np.sin(phase)
    ham = np.kron(np.diag(T0 * (K**2).sum(1)) + V, np.eye(2))
    for l, mode in terms:
        ham = ham + spin_orbit(K, l, mode, f_sym, f_anti)
    assert np.abs(ham - ham.conj().T).max() < 1e-9
    E, U = eigh(ham)
    return E, U, K


def gamma_splitting(**options):
    """Quartet minus doublet energy of the p-like valence top at Gamma."""
    E = bands([0, 0, 0], **options)[0]
    if E[4] - E[3] > E[6] - E[5]:
        return E[4:8].mean() - E[2:4].mean()
    return E[2:6].mean() - E[6:8].mean()


E_gamma, U_gamma, K_gamma = bands([0, 0, 0])
assert np.ptp(E_gamma[4:8]) < 1e-8 and np.ptp(E_gamma[2:4]) < 1e-8
d_weisz = gamma_splitting()
d_sym = gamma_splitting(f_anti=0.0)
d_cut = gamma_splitting(cut=40)
d_flat = gamma_splitting(terms=((1, "flat"),))
d_cores = gamma_splitting(terms=((1, "cores"),))
d_full = gamma_splitting(terms=((1, "full"),))
d_full_cut = gamma_splitting(terms=((1, "full"),), cut=40)
d_full_d = gamma_splitting(terms=((1, "full"), (2, "full")))

# inversion changes the sign of both antisymmetric parts together
assert abs(d_weisz - gamma_splitting(v_anti=-1.0, f_anti=-1.0)) < 1e-8
# no linear effect of lamA at Gamma without an antisymmetric potential
assert abs(gamma_splitting(v_anti=0.0)
           - gamma_splitting(v_anti=0.0, f_anti=-1.0)) < 1e-8


def top_pair_splitting(v_anti, f_anti):
    E = bands([0.2, 0.2, 0.0], v_anti=v_anti, f_anti=f_anti)[0]
    return E[7] - E[6]


s_none = top_pair_splitting(0.0, 0.0)
s_pot = top_pair_splitting(1.0, 0.0)
s_lam = top_pair_splitting(0.0, 1.0)
s_both = top_pair_splitting(1.0, 1.0)
assert abs(s_none) < 1e-8 and s_pot > 1e-5 and s_lam > 1e-5

# ---- size of further neglected effects ----
top = U_gamma[:, 7]
weight = [np.real(top.conj() @ np.kron(core_projector(K_gamma, l), np.eye(2))
                  @ top) for l in (1, 2)]
Za = 49 * sc.fine_structure


def dirac_energy(n, j):
    delta = j + 0.5 - np.sqrt((j + 0.5)**2 - Za**2)
    return MC2 / np.sqrt(1 + (Za / (n - delta))**2)


dirac_ratio = ((dirac_energy(4, 1.5) - dirac_energy(4, 0.5))
               / (MC2 * Za**4 / (4 * 4**3)))
_, R_small = radial_states(*ATOMS[0][1:4], 1, n_basis=12)
zeta_small = (R_small[2]**2 * w * zeta_r[0]).sum()

# ---- printed results ----
print(f"lattice constant a = {A_LAT} nm, 2pi/a = {GUNIT:.4f} 1/nm")
print(f"atomic volume = {OMEGA/2:.6f} nm^3")
print("symmetric form factors (eV), by |G|^2:", FORM_S)
print("antisymmetric form factors (eV), by |G|^2:", FORM_A)
for s, (name, Z, H, d, n_p, n_d) in enumerate(ATOMS):
    E, R = p_states[s]
    _, zeta, D = shell_data(s)
    zv = (R[n_p]**2 * w * zeta_r[s]).sum()
    print(f"{name}: Z = {Z}, screening H = {H}, d = {d} nm")
    print(f"  p cores {n_p}, d cores {n_d}")
    print(f"  outer core p level = {E[n_p-1]:.2f} eV, valence p = {E[n_p]:.2f} eV")
    if n_d:
        print(f"  outer core d level = {d_levels[s][-1]:.2f} eV")
    print(f"  zeta core = {zeta:.4f} eV, core splitting = {1.5*zeta:.4f} eV")
    print(f"  zeta of free-atom valence p = {1e3*zv:.2f} meV")
    print(f"  D = {D:.4e} nm^(5/2), mu = {mu_value(s):.4e} eV nm^2")
    print(f"  B at |K|=sqrt3, 2 (2pi/a): {B_factor(s, GUNIT*3**.5):.4f},"
          f" {B_factor(s, GUNIT*2):.4f}")
Ka, Kb = GUNIT * np.array([1., 1., 1.]), GUNIT * np.array([2., 0., 0.])
lS, lA = lambda_pair(Ka, Kb)
ph = (Ka - Kb) @ TAU
coef = np.cross(Ka, Kb)[1] * (-1j * lS * np.cos(ph) - lA * np.sin(ph))
print("matrix element K=(111), K'=(200) in 2pi/a:")
print(f"  lamS = {lS:.4e}, lamA = {lA:.4e} eV nm^2")
print(f"  q.tau = {ph:.4f} rad, (KxK')_y = {np.cross(Ka, Kb)[1]:.3f} 1/nm^2")
print(f"  sigma_y coefficient: real {1e3*coef.real:.4f},"
      f" imaginary {1e3*coef.imag:.4f} meV")
print("Gamma valence splitting (meV):")
print(f"  Weisz, lamS and lamA = {1e3*d_weisz:.2f}")
print(f"  lamS only = {1e3*d_sym:.2f}, change by lamA = {1e3*(d_weisz-d_sym):.2f}")
print(f"  shift, cutoff |G|^2 27 to 40 = {1e3*(d_cut-d_weisz):.3f}")
print(f"  with B = 1 (not converged in radial basis or cutoff, not a model property) = {1e3*d_flat:.2f}")
print(f"  all p cores, core-core = {1e3*d_cores:.2f}")
print(f"  with bare and cross p terms = {1e3*d_full:.2f}")
print(f"  its shift, cutoff 27 to 40 = {1e3*(d_full_cut-d_full):.3f}")
print(f"  with d waves added = {1e3*d_full_d:.2f}")
print(f"core weight of top pseudo-state: p {weight[0]:.4f}, d {weight[1]:.4f}")
print(f"norm factor 1/(1-weight) = {1/(1-sum(weight)):.4f}")
print("top valence pair splitting at k=(0.2,0.2,0) 2pi/a, outer p core term only (meV):")
print(f"  no antisymmetric part = {1e3*abs(s_none):.1e}")
print(f"  antisymmetric potential only = {1e3*s_pot:.3f}")
print(f"  lamA only = {1e3*s_lam:.3f}, both = {1e3*s_both:.3f}")
print(f"Dirac / first-order 4p splitting, bare Z=49: {dirac_ratio:.3f}")
print(f"cation zeta shift, 12 to 15 radial functions ="
      f" {1e3*(shell_data(0)[1]-zeta_small):.3f} meV")
print(f"relative error, Yukawa test = {yukawa_error:.1e}")
for label in ("coarse", "fine"):
    print(f"relative error, 3D quadrature, {label} mesh:"
          f" p {mesh_error[label, 1]:.1e}, d {mesh_error[label, 2]:.1e}")
print("no test failed")
```

It prints:

```
lattice constant a = 0.59 nm, 2pi/a = 10.6495 1/nm
atomic volume = 0.025672 nm^3
symmetric form factors (eV), by |G|^2: {3: -3.1, 8: 0.1, 11: 0.8}
antisymmetric form factors (eV), by |G|^2: {3: 1.0, 4: 0.7, 11: 0.1}
cation: Z = 49, screening H = 5.0, d = 0.05 nm
  p cores 3, d cores 2
  outer core p level = -75.70 eV, valence p = -5.73 eV
  outer core d level = -22.42 eV
  zeta core = 3.5438 eV, core splitting = 5.3156 eV
  zeta of free-atom valence p = 254.81 meV
  D = 1.2595e-03 nm^(5/2), mu = 4.5866e-04 eV nm^2
  B at |K|=sqrt3, 2 (2pi/a): 0.7799, 0.7045
anion: Z = 15, screening H = 2.7, d = 0.045 nm
  p cores 1, d cores 0
  outer core p level = -132.82 eV, valence p = -6.86 eV
  zeta core = 0.6443 eV, core splitting = 0.9665 eV
  zeta of free-atom valence p = 28.57 meV
  D = 3.7124e-04 nm^(5/2), mu = 7.2443e-06 eV nm^2
  B at |K|=sqrt3, 2 (2pi/a): 0.8301, 0.7921
matrix element K=(111), K'=(200) in 2pi/a:
  lamS = 1.2839e-04, lamA = 1.2363e-04 eV nm^2
  q.tau = 0.7854 rad, (KxK')_y = 226.822 1/nm^2
  sigma_y coefficient: real -19.8283, imaginary -20.5923 meV
Gamma valence splitting (meV):
  Weisz, lamS and lamA = 177.75
  lamS only = 540.22, change by lamA = -362.47
  shift, cutoff |G|^2 27 to 40 = 0.343
  with B = 1 (not converged in radial basis or cutoff, not a model property) = 585.16
  all p cores, core-core = 115.76
  with bare and cross p terms = 112.81
  its shift, cutoff 27 to 40 = -0.302
  with d waves added = 89.65
core weight of top pseudo-state: p 0.0451, d 0.0658
norm factor 1/(1-weight) = 1.1248
top valence pair splitting at k=(0.2,0.2,0) 2pi/a, outer p core term only (meV):
  no antisymmetric part = 1.1e-10
  antisymmetric potential only = 9.555
  lamA only = 45.047, both = 13.490
Dirac / first-order 4p splitting, bare Z=49: 1.087
cation zeta shift, 12 to 15 radial functions = -0.874 meV
relative error, Yukawa test = 1.2e-10
relative error, 3D quadrature, coarse mesh: p 1.2e-04, d 9.2e-07
relative error, 3D quadrature, fine mesh: p 3.5e-11, d 1.3e-12
no test failed
```
